# When a stiff film on a deep, soft substrate wrinkles: a numerical check

```python
# Result under test: a stiff film on a deep soft substrate wrinkles at
#   strain_c = (1/4) (3 g Es/Ef)^(2/3),   (k h)^3 = 3 g Es/Ef,
# Ef, Es: plane-strain moduli of film and substrate; h: film thickness;
# k: wavenumber; nu: substrate Poisson ratio.
# g = 1 for a shear-free interface, g = 4(1-nu)^2/(3-4nu) for a bonded one
# (which is also 1 when nu = 1/2).
# Independent road: finite elements through the depth for the 2D elastic
# stability problem, with displacements U(z) sin(kx) and W(z) cos(kx).
# It is linearised: prestress enters as an initial stress and the elastic
# constants stay fixed. A finite-strain law shifts the last digits (neo-Hookean
# layers: by about 0.3 % of the critical strain at Es/Ef = 1e-3).
# In the finite elements lengths are in units of h, so q = k h.
# Moduli are in GPa; GPa times nm equals N/m.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

DEGREE = 6
nodes = -np.cos(np.pi * np.arange(DEGREE + 1) / DEGREE)
gauss_x, gauss_w = leg.leggauss(DEGREE + 2)
coefficients = np.linalg.inv(leg.legvander(nodes, DEGREE))
SHAPE = leg.legvander(gauss_x, DEGREE) @ coefficients
SLOPE = leg.legvander(gauss_x, DEGREE - 1) @ leg.legder(coefficients, axis=0)


def isotropic(young, nu):
    """Stiffnesses (xx, zz, xz, shear) for zero lateral strain."""
    lame = young * nu / ((1 + nu) * (1 - 2 * nu))
    shear = young / (2 * (1 + nu))
    return (lame + 2 * shear, lame + 2 * shear, lame, shear)


def plane_modulus(c):
    """Stress per strain along x when the normal stress along z vanishes."""
    return c[0] - c[2] ** 2 / c[1]


def assemble(q, film, substrate, slip=False, depth=np.inf, prestress=False):
    """Elastic matrix and work matrix of the compression per unit strain."""
    edges, materials = [0.0], []
    if substrate is not None:
        bottom = min(q * depth, 20.0) / q
        edges = list(-bottom * np.array([1, 0.5, 0.25, 0.125, 0.05, 0]))
        materials = [(substrate, False)] * 5
    if film is not None:
        edges.append(1.0)
        materials = materials + [(film, True)]
    count = DEGREE * len(materials) + 1
    size = 2 * count + int(slip)
    stiffness, work = np.zeros((size, size)), np.zeros((size, size))
    m = DEGREE + 1
    for e, (c, is_film) in enumerate(materials):
        length = edges[e + 1] - edges[e]
        weight = gauss_w * length / 2
        slope = SLOPE * 2 / length
        strain = np.zeros((len(gauss_x), 3, 2 * m))
        strain[:, 0, m:] = q * SHAPE
        strain[:, 1, :m] = slope
        strain[:, 2, m:] = slope
        strain[:, 2, :m] = -q * SHAPE
        hooke = np.array([[c[0], c[2], 0], [c[2], c[1], 0], [0, 0, c[3]]])
        local = np.sum(weight[:, None, None]
                       * (strain.transpose(0, 2, 1) @ hooke @ strain), axis=0)
        w_dof = e * DEGREE + np.arange(m)
        u_dof = count + w_dof + int(slip and is_film)
        dof = np.concatenate([w_dof, u_dof])
        stiffness[np.ix_(dof, dof)] += local
        if is_film or prestress:
            mass = (SHAPE.T * weight) @ SHAPE * q ** 2 * plane_modulus(c)
            work[np.ix_(w_dof, w_dof)] += mass
            work[np.ix_(u_dof, u_dof)] += mass
    if substrate is not None:  # rigid base
        keep = np.delete(np.arange(size), [0, count])
        stiffness = stiffness[np.ix_(keep, keep)]
        work = work[np.ix_(keep, keep)]
    return stiffness, work


def buckling_strain(q, film, substrate, **options):
    stiffness, work = assemble(q, film, substrate, **options)
    last = len(work) - 1
    top = eigh(work, stiffness, eigvals_only=True,
               subset_by_index=[last, last])[0]
    return 1 / top


def critical_fe(film, substrate, **options):
    found = minimize_scalar(
        lambda s: buckling_strain(np.exp(s), film, substrate, **options),
        bounds=(np.log(0.01), 0.0), method="bounded",
        options={"xatol": 1e-4})
    return found.fun, np.exp(found.x)


def bonded_factor(nu):
    return 4 * (1 - nu) ** 2 / (3 - 4 * nu)


def critical_formula(ratio, g=1.0):
    q = (3 * g * ratio) ** (1 / 3)
    return (3 * g * ratio) ** (2 / 3) / 4, q


# --- substrate surface stiffness against the decaying half-space solution
for nu in (0.0, 0.3, 0.48):
    soft, k = isotropic(1.0, nu), 0.7
    matrix, _ = assemble(k, None, soft)
    n = len(matrix)
    surface = [n // 2 - 1, n - 1]
    numeric = np.linalg.inv(np.linalg.inv(matrix)[np.ix_(surface, surface)])
    a, b = 2 * (1 - nu), -(1 - 2 * nu)
    derived = 2 * soft[3] * k / (3 - 4 * nu) * np.array([[a, b], [b, a]])
    assert np.allclose(numeric, derived, rtol=0, atol=1e-4 * derived[0, 0])
    shear_free = numeric[0, 0] - numeric[0, 1] ** 2 / numeric[1, 1]
    assert abs(shear_free / (k / (2 * (1 - nu ** 2))) - 1) < 1e-3

# --- critical strain, nearly incompressible bonded substrate
print("Bonded film, substrate nu = 0.499 (film nu = 0.3)")
stiff = isotropic(1 - 0.3 ** 2, 0.3)
assert abs(plane_modulus(stiff) - 1) < 1e-12
for ratio in (1e-3, 1e-4, 1e-5):
    soft = isotropic(ratio * (1 - 0.499 ** 2), 0.499)
    fe, q_fe = critical_fe(stiff, soft)
    law, q_law = critical_formula(ratio)
    # plate theory omits terms of relative order q^2
    assert abs(fe / law - 1) < q_law ** 2
    assert abs(q_fe / q_law - 1) < q_law ** 2 + 0.005
    print(f" Es/Ef={ratio:.0e}: strain FE {100*fe:.5f} %, law {100*law:.5f} %")

# --- compressible substrates: bonded and shear-free interfaces differ
print("Strain over the g = 1 law, Es/Ef = 1e-5")
for nu in (0.0, 0.3):
    soft = isotropic(1e-5 * (1 - nu ** 2), nu)
    plain, q_plain = critical_formula(1e-5)
    g = bonded_factor(nu)
    law, q_law = critical_formula(1e-5, g)
    bonded, _ = critical_fe(stiff, soft)
    sliding, _ = critical_fe(stiff, soft, slip=True)
    assert abs(bonded / law - 1) < q_law      # next term is of order q
    assert abs(sliding / plain - 1) < q_plain ** 2
    assert bonded / plain > 1.04
    print(f" nu={nu:.1f}: bonded FE {bonded/plain:.4f}, g^(2/3) "
          f"{g**(2/3):.4f}, slip FE {sliding/plain:.4f}")

# --- germanium membrane on a soft elastomer: rough inputs
C11, C12, C44 = 129.0, 48.0, 67.0            # GPa
thickness_nm, depth_mm = 50.0, 5.0
young_sub, nu_sub = 2.0e-3, 0.48             # GPa, none
alpha_ge, alpha_sub = 6e-6, 3e-4             # 1/K
surface_stress = 1.0                         # N/m, both faces together

delta = np.eye(3)
tensor = (C12 * np.einsum("ij,kl->ijkl", delta, delta)
          + C44 * (np.einsum("ik,jl->ijkl", delta, delta)
                   + np.einsum("il,jk->ijkl", delta, delta)))
for i in range(3):
    tensor[i, i, i, i] += C11 - C12 - 2 * C44


def film_along(angle):
    co, si = np.cos(angle), np.sin(angle)
    rot = np.array([[co, si, 0], [-si, co, 0], [0, 0, 1]])
    t = np.einsum("ai,bj,ck,dl,ijkl->abcd", rot, rot, rot, rot, tensor,
                  optimize=True)
    return (t[0, 0, 0, 0], t[2, 2, 2, 2], t[0, 0, 2, 2], t[0, 2, 0, 2])


film100, film110 = film_along(0.0), film_along(np.pi / 4)
Ef, Ef110 = plane_modulus(film100), plane_modulus(film110)
assert abs(Ef - (C11 - C12 ** 2 / C11)) < 1e-9
assert abs(Ef110 - ((C11 + C12 + 2 * C44) / 2 - C12 ** 2 / C11)) < 1e-9
for film in (film100, film110):              # free film: bending alone
    assert abs(buckling_strain(0.1, film, None) * 12 / 0.1 ** 2 - 1) < 0.01

soft = isotropic(young_sub, nu_sub)
Es = young_sub / (1 - nu_sub ** 2)
strain, q = critical_formula(Es / Ef)
strain110, q110 = critical_formula(Es / Ef110)
fe, q_fe = critical_fe(film100, soft)
fe110, _ = critical_fe(film110, soft)
assert abs(fe / strain - 1) < 0.005 and abs(q_fe / q - 1) < 0.01
assert abs(fe110 / strain110 - 1) < 0.005
wavelength_um = 2 * np.pi * thickness_nm / q / 1000
bending, support = q ** 2 / 12, Es / (2 * Ef * q)

print("Germanium (001) film on elastomer; rough inputs")
print(f" C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f" film thickness = {thickness_nm:.0f} nm")
print(f" substrate depth = {depth_mm:.0f} mm")
print(f" substrate Young modulus = {1000*young_sub:.1f} MPa, nu = {nu_sub}")
print(f" Ef along [100] = {Ef:.1f} GPa")
print(f" Es = {1000*Es:.3f} MPa")
print(f" Es/Ef = {Es/Ef:.3e}")
print(f" k h = {q:.5f}")
print(f" bending part of strain = {100*bending:.5f} %")
print(f" substrate part of strain = {100*support:.5f} %")
print(f" critical strain, law = {100*strain:.5f} %")
print(f" critical strain, FE = {100*fe:.5f} %")
print(f" critical film stress = {1000*Ef*strain:.1f} MPa")
print(f" wavelength, law = {wavelength_um:.2f} um")
print(f" wavelength, FE = {2*np.pi*thickness_nm/q_fe/1000:.2f} um")
print(f" bonded factor g = {bonded_factor(nu_sub):.5f}")

print("Buckling strain away from the critical wavenumber")
for x in (0.5, 2.0):
    numeric = buckling_strain(x * q, film100, soft) / fe
    law = (x ** 2 + 2 / x) / 3
    assert abs(numeric / law - 1) < 0.01
    print(f" k/k_c={x:.1f}: strain/strain_c FE {numeric:.4f}, law {law:.4f}")

print("Size of neglected effects")
print(f" [110]: Ef = {Ef110:.1f} GPa, strain = {100*strain110:.5f} %")
print(f" [110]: critical stress = {1000*Ef110*strain110:.1f} MPa")
print(f" [110] change of strain, FE = {100*(fe110/fe-1):.1f} %")
stressed, _ = critical_fe(film100, soft, prestress=True)
assert abs(stressed / fe - 1) < 0.005
print(f" substrate prestress: strain changes {100*(stressed/fe-1):.2f} %")
changes = []
for waves in (0.5, 1.0):
    shallow, _ = critical_fe(film100, soft, depth=waves * 2 * np.pi / q)
    changes.append(shallow / fe - 1)
    print(f" depth {waves:.1f} wavelength: strain changes "
          f"{100*changes[-1]:.2f} %")
assert changes[0] > 0.01 and abs(changes[1]) < 0.005
T_cold, T_hot = 300.0, 350.0
warm, _ = critical_fe(film100, isotropic(young_sub * T_hot / T_cold, nu_sub))
assert abs(warm / fe / (T_hot / T_cold) ** (2 / 3) - 1) < 0.002
print(f" rubber modulus ~ T, {T_cold:.0f} to {T_hot:.0f} K: "
      f"strain changes {100*(warm/fe-1):.1f} %")
print(f" surface stress taken = {surface_stress:.1f} N/m")
offset = surface_stress / (Ef * thickness_nm)
print(f" its offset of the strain zero = {100*offset:.4f} %")

# --- cooling: equal biaxial strain and load transfer from the substrate
e_z = -(tensor[2, 2, 0, 0] + tensor[2, 2, 1, 1]) / tensor[2, 2, 2, 2]
B = tensor[0, 0, 0, 0] + tensor[0, 0, 1, 1] + tensor[0, 0, 2, 2] * e_z
assert abs(B - (C11 + C12 - 2 * C12 ** 2 / C11)) < 1e-9
strain_biaxial = Ef * strain / B
B_sub = young_sub / (1 - nu_sub)
H_nm = depth_mm * 1e6
r = B * thickness_nm / (B_sub * H_nm)

# Force and moment balance of the laminate; z is in units of the depth.
x2, w2 = leg.leggauss(2)
t = thickness_nm / H_nm
z = np.concatenate([x2 / 2, 0.5 + t * (1 + x2) / 2])
weight = np.concatenate([B_sub * w2 / 2, B * t * w2 / 2])
free_strain = np.array([-1.0, -1.0, 0.0, 0.0])
flat_fraction = -np.sum(weight * free_strain) / np.sum(weight)
moments = np.array([[np.sum(weight), np.sum(weight * z)],
                    [np.sum(weight * z), np.sum(weight * z ** 2)]])
loads = np.array([np.sum(weight * free_strain),
                  np.sum(weight * z * free_strain)])
mean, curvature = np.linalg.solve(moments, loads)
bowed_fraction = -(mean + curvature * (0.5 + t / 2))
assert abs(flat_fraction * (1 + r) - 1) < 1e-3
assert abs(bowed_fraction * (1 + 4 * r) - 1) < 1e-3

mismatch = alpha_sub - alpha_ge
print("Cooling of a free substrate (equal biaxial strain)")
print(f" expansion: film {alpha_ge:.0e}, substrate {alpha_sub:.0e} 1/K")
print(f" biaxial moduli: film {B:.1f} GPa, substrate {1000*B_sub:.3f} MPa")
print(f" critical biaxial strain = {100*strain_biaxial:.5f} %")
print(f" stiffness ratio r = {r:.3f}")
print(f" strain passed on: flat {flat_fraction:.3f}, "
      f"bowed {bowed_fraction:.3f}")
print(f" cooling, full transfer = {strain_biaxial/mismatch:.2f} K")
print(f" cooling, held flat = {strain_biaxial/mismatch/flat_fraction:.2f} K")
print(f" cooling, free to bow = {strain_biaxial/mismatch/bowed_fraction:.2f} K")
print("finished without a failed check")
```

It prints:

```
Bonded film, substrate nu = 0.499 (film nu = 0.3)
 Es/Ef=1e-03: strain FE 0.51951 %, law 0.52002 %
 Es/Ef=1e-04: strain FE 0.11202 %, law 0.11204 %
 Es/Ef=1e-05: strain FE 0.02414 %, law 0.02414 %
Strain over the g = 1 law, Es/Ef = 1e-5
 nu=0.0: bonded FE 1.2251, g^(2/3) 1.2114, slip FE 0.9998
 nu=0.3: bonded FE 1.0648, g^(2/3) 1.0584, slip FE 0.9998
Germanium (001) film on elastomer; rough inputs
 C11, C12, C44 = 129, 48, 67 GPa
 film thickness = 50 nm
 substrate depth = 5 mm
 substrate Young modulus = 2.0 MPa, nu = 0.48
 Ef along [100] = 111.1 GPa
 Es = 2.599 MPa
 Es/Ef = 2.338e-05
 k h = 0.04124
 bending part of strain = 0.01417 %
 substrate part of strain = 0.02835 %
 critical strain, law = 0.04252 %
 critical strain, FE = 0.04261 %
 critical film stress = 47.3 MPa
 wavelength, law = 7.62 um
 wavelength, FE = 7.61 um
 bonded factor g = 1.00148
Buckling strain away from the critical wavenumber
 k/k_c=0.5: strain/strain_c FE 1.4169, law 1.4167
 k/k_c=2.0: strain/strain_c FE 1.6629, law 1.6667
Size of neglected effects
 [110]: Ef = 137.6 GPa, strain = 0.03687 %
 [110]: critical stress = 50.8 MPa
 [110] change of strain, FE = -13.3 %
 substrate prestress: strain changes -0.08 %
 depth 0.5 wavelength: strain changes 4.31 %
 depth 1.0 wavelength: strain changes 0.04 %
 rubber modulus ~ T, 300 to 350 K: strain changes 10.8 %
 surface stress taken = 1.0 N/m
 its offset of the strain zero = 0.0180 %
Cooling of a free substrate (equal biaxial strain)
 expansion: film 6e-06, substrate 3e-04 1/K
 biaxial moduli: film 141.3 GPa, substrate 3.846 MPa
 critical biaxial strain = 0.03345 %
 stiffness ratio r = 0.367
 strain passed on: flat 0.731, bowed 0.405
 cooling, full transfer = 1.14 K
 cooling, held flat = 1.56 K
 cooling, free to bow = 2.81 K
finished without a failed check
```
